# Unfolding Doped-Supercell Spectra: Rigid Edge Shifts versus Impurity Broadening: verification in Python

```python
"""Unfolding of a doped two-orbital chain onto primitive-cell momenta k.

Result under test: let a_m(k) be the (s,p) amplitudes of supercell eigenstate m
on Fourier states of momentum k, and M_p = sum_m E_m^p a_m a_m^dagger. Then
    M_1(k) = H0(k) + S(k) + c U,     C(k) = M_2 - M_1^2 = c (1-c) U^2
for any placement of c*N identical on-site dopants U = diag(U_s, U_p).
H0: clean chain; S: rigid shifts of its two bands; C: momentum scattering.
A rigid shift has C = 0; dopants have C > 0. Energies in eV, lattice constant 1.
"""
import numpy as np

ONSITE = np.diag([2.6, -1.6])
HOP = np.array([[-1.0, 0.4], [-0.4, 0.5]])   # cell j to cell j+1
U = np.diag([-0.5, -0.2])
CONC = 0.05
PLANTED = (0.04, -0.06)                      # valence, conduction shifts
SEEDS = 12


def primitive(k):
    return ONSITE + HOP * np.exp(1j * k) + HOP.T * np.exp(-1j * k)


def bands(k):
    return np.linalg.eigvalsh(primitive(k))


def momenta(n, K=0.0):
    return K + 2 * np.pi * np.arange(n) / n


def chain(n, dopants=(), shifts=(0.0, 0.0), K=0.0):
    """Supercell Hamiltonian; K is the supercell Bloch momentum."""
    H = np.zeros((n, 2, n, 2), complex)
    for j in range(n):
        nxt = (j + 1) % n
        hop = HOP * (np.exp(1j * K * n) if j == n - 1 else 1.0)
        H[j, :, j, :] += ONSITE
        H[j, :, nxt, :] += hop
        H[nxt, :, j, :] += hop.conj().T
    for j in dopants:
        H[int(j), :, int(j), :] += U
    if any(shifts):
        ks = momenta(n, K)
        F = np.exp(1j * np.outer(np.arange(n), ks)) / np.sqrt(n)
        S = []
        for k in ks:
            v = np.linalg.eigh(primitive(k))[1]
            S.append((v * np.array(shifts)) @ v.conj().T)
        S = np.array(S)
        for a in range(2):
            for b in range(2):
                H[:, a, :, b] += (F * S[:, a, b]) @ F.conj().T
    H = H.reshape(2 * n, 2 * n)
    assert np.allclose(H, H.conj().T, atol=1e-10)
    if K == 0.0:
        assert np.max(np.abs(H.imag)) < 1e-10
        H = H.real
    return H


def amplitudes(vec, k):
    n = vec.shape[0] // 2
    phase = np.exp(-1j * k * np.arange(n)) / np.sqrt(n)
    return np.tensordot(phase, vec.reshape(n, 2, -1), axes=(0, 0))


def moments(E, vec, k):
    a = amplitudes(vec, k)
    M0, M1, M2 = [(a * E**p) @ a.conj().T for p in range(3)]
    assert np.allclose(M0, np.eye(2), atol=1e-9)
    return M1, M2 - M1 @ M1


def level_number(E, w):
    """Effective number of distinct levels sharing the weight w."""
    start = np.concatenate(([0], np.where(np.diff(E) > 1e-7)[0] + 1))
    return 1.0 / np.sum(np.add.reduceat(w, start)**2)


def quantiles(E, w):
    order = np.argsort(E)
    cum = np.cumsum(w[order])
    pos = np.searchsorted(cum / cum[-1], [0.16, 0.5, 0.84])
    return E[order][pos]


def root(x):
    return np.sqrt(max(float(np.real(x)), 0.0))


def random_sites(n, seed):
    rng = np.random.default_rng(seed)
    return rng.choice(n, int(round(CONC * n)), replace=False)


# Clean band edges: the direct gap lies at k = 0.
grid = np.array([bands(k) for k in momenta(400)])
ev0, ec0 = bands(0.0)
assert abs(grid[:, 0].max() - ev0) < 1e-12
assert abs(grid[:, 1].min() - ec0) < 1e-12

# Small supercells: clean unfolding and both moment formulas at every k.
n_small = 20
for K in (0.0, 0.3 * 2 * np.pi / n_small):
    E, vec = np.linalg.eigh(chain(n_small, K=K))
    for k in momenta(n_small, K):
        w = np.sum(np.abs(amplitudes(vec, k))**2, axis=0)
        for e in bands(k):
            assert abs(w[np.abs(E - e) < 1e-8].sum() - 1) < 1e-8
    for sites in ([0, 1, 2], [3, 9, 16]):
        conc = len(sites) / n_small
        E, vec = np.linalg.eigh(chain(n_small, sites, PLANTED, K))
        total = np.zeros(2 * n_small)
        for k in momenta(n_small, K):
            M1, C = moments(E, vec, k)
            inner = np.linalg.eigvalsh(M1 - conc * U)
            assert np.allclose(inner, bands(k) + PLANTED, atol=1e-9)
            assert np.allclose(C, conc * (1 - conc) * U @ U, atol=1e-9)
            total += np.sum(np.abs(amplitudes(vec, k))**2, axis=0)
        assert np.allclose(total, 1, atol=1e-9)

# Random ensembles and ordered superlattices of the same concentration.
sizes = (100, 200, 400)
n_random, n_ordered = [], []
pool_E, pool_s, pool_p, gaps = [], [], [], []
sample = None
for n in sizes:
    counts = []
    for seed in range(SEEDS):
        E, vec = np.linalg.eigh(chain(n, random_sites(n, seed)))
        w = np.abs(amplitudes(vec, 0.0))**2
        counts.append(level_number(E, w[0]))
        if n == sizes[-1]:
            M1, C = moments(E, vec, 0.0)
            gap = E[n] - E[n - 1]
            assert E[n - 1] <= ev0 + 1e-9
            assert gap < (M1[0, 0] - M1[1, 1]).real
            gaps.append(gap)
            pool_E.append(E)
            pool_s.append(w[0])
            pool_p.append(w[1])
            if seed == 0:
                sample = (E, vec)
    n_random.append(np.mean(counts))
    Eo, vo = np.linalg.eigh(chain(n, range(0, n, int(round(1 / CONC)))))
    n_ordered.append(level_number(Eo, np.abs(amplitudes(vo, 0.0)[0])**2))
    C_ordered = moments(Eo, vo, 0.0)[1]
assert np.ptp(n_ordered) < 1e-5
assert n_random[2] > 1.5 * n_random[0]

N = sizes[-1]
E, vec = sample
M1, C = moments(E, vec, 0.0)
assert np.allclose(C, C_ordered, atol=1e-9)
pool_E = np.concatenate(pool_E)
qs = quantiles(pool_E, np.concatenate(pool_s))
qp = quantiles(pool_E, np.concatenate(pool_p))
assert (qs[2] - qs[0]) / 2 < root(C[0, 0])

# The lowest conduction level of the sample, resolved in k.
edge_k = np.array([np.sum(np.abs(amplitudes(vec[:, N:N + 1], k))**2)
                   for k in momenta(N)])
edge_spread = 1 / np.sum(edge_k**2)
assert edge_k[0] < 0.5 and edge_spread > 2

# A rigid chain made to have the same eigenvalue edges as the sample.
match = (E[N - 1] - ev0, E[N] - ec0)
Er, vr = np.linalg.eigh(chain(N, shifts=match))
M1r, Cr = moments(Er, vr, 0.0)
rigid_weight = np.sum(np.abs(amplitudes(vr[:, N:N + 1], 0.0))**2)
assert abs((Er[N] - Er[N - 1]) - (E[N] - E[N - 1])) < 1e-8
assert np.max(np.abs(Cr)) < 1e-9 and abs(rigid_weight - 1) < 1e-8

# Mixed chain: recover the planted shifts from spectral weights at k = 0.
Em, vm = np.linalg.eigh(chain(N, random_sites(N, 0), PLANTED))
M1m, Cm = moments(Em, vm, 0.0)
shift_m = np.diag(M1m).real - np.array([ec0, ev0])
U_abs = np.array([root(Cm[i, i] / (CONC * (1 - CONC))) for i in range(2)])
recovered = shift_m + CONC * U_abs           # attractive dopants: U = -|U|
wrong_sign = shift_m - CONC * U_abs
assert np.allclose(recovered, PLANTED[::-1], atol=1e-7)

print("on-site energies s, p (eV):", ONSITE[0, 0], ONSITE[1, 1])
print("hoppings ss, sp, ps, pp (eV):", *HOP.ravel())
print("dopant U_s, U_p (eV):", U[0, 0], U[1, 1])
print("dopant fraction c:", CONC, " arrangements per size:", SEEDS)
print(f"clean edges c, v (eV): {ec0:.4f} {ev0:.4f}")
print(f"clean gap (eV): {ec0 - ev0:.4f}")
print("-- disordered sample, cells:", N)
print(f"eigenvalue edges c, v (eV): {E[N]:.4f} {E[N-1]:.4f}")
print(f"eigenvalue gap (eV): {E[N] - E[N-1]:.4f}")
print(f"eigenvalue narrowing (eV): {ec0 - ev0 - E[N] + E[N-1]:.4f}")
print(f"centroids c, v at k=0 (eV): {M1[0,0].real:.4f} {M1[1,1].real:.4f}")
print(f"centroid gap (eV): {(M1[0,0] - M1[1,1]).real:.4f}")
print(f"root C_ss, C_pp (eV): {root(C[0,0]):.4f} {root(C[1,1]):.4f}")
print(f"edge-state weight at k=0: {edge_k[0]:.4f}")
print(f"edge-state effective number of k points: {edge_spread:.2f}")
for label, k in (("0", 0.0), ("pi/4", np.pi / 4), ("pi/2", np.pi / 2)):
    d = np.linalg.eigvalsh(moments(E, vec, k)[0]) - bands(k)
    print(f"shift of M1 bands c, v at k={label} (eV): {d[1]:.4f} {d[0]:.4f}")
print("-- rigid chain with the same eigenvalue gap")
print(f"imposed shifts c, v (eV): {match[1]:.4f} {match[0]:.4f}")
print(f"eigenvalue gap (eV): {Er[N] - Er[N-1]:.4f}")
print(f"centroid gap (eV): {(M1r[0,0] - M1r[1,1]).real:.4f}")
print(f"root C_ss, C_pp (eV): {root(Cr[0,0]):.4f} {root(Cr[1,1]):.4f}")
print(f"edge-state weight at k=0: {rigid_weight:.4f}")
print("-- random ensemble, cells:", N)
print(f"eigenvalue gap mean, std (eV): {np.mean(gaps):.4f} {np.std(gaps):.4f}")
print("s weight 16, 50, 84 % energies (eV):", *[f"{x:.4f}" for x in qs])
print("p weight 16, 50, 84 % energies (eV):", *[f"{x:.4f}" for x in qp])
print(f"half 68 % widths s, p (eV): {(qs[2]-qs[0])/2:.4f} {(qp[2]-qp[0])/2:.4f}")
print("-- effective level number of s weight at k=0")
for n, r, o in zip(sizes, n_random, n_ordered):
    print(f"cells {n}: random mean {r:.3f}, ordered {o:.3f}")
print(f"ordered root C_ss (eV): {root(C_ordered[0,0]):.4f}")
print("-- mixed chain")
print(f"planted shifts c, v (eV): {PLANTED[1]:.4f} {PLANTED[0]:.4f}")
print(f"eigenvalue gap (eV): {Em[N] - Em[N-1]:.4f}")
print(f"centroid shifts c, v (eV): {shift_m[0]:.4f} {shift_m[1]:.4f}")
print(f"inferred |U_s|, |U_p| (eV): {U_abs[0]:.4f} {U_abs[1]:.4f}")
print(f"recovered shifts c, v (eV): {recovered[0]:.4f} {recovered[1]:.4f}")
print(f"with wrong sign of U (eV): {wrong_sign[0]:.4f} {wrong_sign[1]:.4f}")
print("all assertions hold")
```

Printed output:

```
on-site energies s, p (eV): 2.6 -1.6
hoppings ss, sp, ps, pp (eV): -1.0 0.4 -0.4 0.5
dopant U_s, U_p (eV): -0.5 -0.2
dopant fraction c: 0.05  arrangements per size: 12
clean edges c, v (eV): 0.6000 -0.6000
clean gap (eV): 1.2000
-- disordered sample, cells: 400
eigenvalue edges c, v (eV): 0.4864 -0.6014
eigenvalue gap (eV): 1.0878
eigenvalue narrowing (eV): 0.1122
centroids c, v at k=0 (eV): 0.5750 -0.6100
centroid gap (eV): 1.1850
root C_ss, C_pp (eV): 0.1090 0.0436
edge-state weight at k=0: 0.0573
edge-state effective number of k points: 27.90
shift of M1 bands c, v at k=0 (eV): -0.0250 -0.0100
shift of M1 bands c, v at k=pi/4 (eV): -0.0241 -0.0109
shift of M1 bands c, v at k=pi/2 (eV): -0.0245 -0.0105
-- rigid chain with the same eigenvalue gap
imposed shifts c, v (eV): -0.1136 -0.0014
eigenvalue gap (eV): 1.0878
centroid gap (eV): 1.0878
root C_ss, C_pp (eV): 0.0000 0.0000
edge-state weight at k=0: 1.0000
-- random ensemble, cells: 400
eigenvalue gap mean, std (eV): 1.0623 0.0281
s weight 16, 50, 84 % energies (eV): 0.5288 0.5553 0.6152
p weight 16, 50, 84 % energies (eV): -0.6114 -0.6049 -0.6023
half 68 % widths s, p (eV): 0.0432 0.0045
-- effective level number of s weight at k=0
cells 100: random mean 4.441, ordered 1.305
cells 200: random mean 7.970, ordered 1.305
cells 400: random mean 14.356, ordered 1.305
ordered root C_ss (eV): 0.1090
-- mixed chain
planted shifts c, v (eV): -0.0600 0.0400
eigenvalue gap (eV): 0.9879
centroid shifts c, v (eV): -0.0850 0.0300
inferred |U_s|, |U_p| (eV): 0.5000 0.2000
recovered shifts c, v (eV): -0.0600 0.0400
with wrong sign of U (eV): -0.1100 0.0200
all assertions hold
```
